# Charged films in periodic cells: a plane-wave Poisson solver and its isolated limit: verification in Python

```python
"""Charged film in a periodic cell: plane-wave Poisson solver and isolated limit.

Result under test: for a Gaussian charge q in a film with permittivities
eps_par(z), eps_perp(z), in a cell L x L x cL with uniform neutralising
background, E(L) = E_iso + a1/L + a2/L^2 + O(L^-3), where
  a1 = (q^2/2eps0) [c/12 + (S + sum' 2/(n(exp(2 pi c n)-1)))/(4 pi)],
  a2 = (q^2/2eps0) (alpha/4) [1 - sum' 1/sinh(pi c n)^2],
  S = 4 zeta(1/2) beta(1/2), alpha = integral of (eps_par - 1) dz,
  n = length of a nonzero pair of integers.
K: in-plane wavevector, G: wavevector along z, P(K): response of one K channel
(nm), so that E = (q^2/2eps0) sum_K exp(-K^2 sigma^2) P(K) / L^2.
Lengths in nm, energies in eV, charge q = one elementary charge.
"""
from collections import namedtuple
import numpy as np
import mpmath as mp
from scipy.constants import e, epsilon_0, hbar, m_e, k as k_B
from scipy.linalg import eigh, solveh_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc

PREF = e / (2 * epsilon_0) * 1e9          # q^2/(2 eps0) in eV nm
Film = namedtuple("Film", "par perp thick edge sigma z0")
film = Film(par=5.0, perp=3.0, thick=1.0, edge=0.2, sigma=0.15, z0=0.2)


# ---------- plane-wave solver ----------
def channel_matrices(f, Lz, gcut=5):
    """A, B, g of the system (K^2 A + B) V = g; gcut = waves per nm of Lz."""
    m = round(gcut * Lz)
    G = 2 * np.pi * np.arange(-m, m + 1) / Lz
    diff = G[:, None] - G[None, :]
    shape = f.thick / Lz * np.sinc(diff * f.thick / (2 * np.pi))
    shape = shape * np.exp(-(diff * f.edge) ** 2 / 4)
    one = np.eye(len(G))
    A = one + (f.par - 1) * shape
    B = (one + (f.perp - 1) * shape) * np.outer(G, G)
    g = np.exp(-(G * f.sigma) ** 2 / 2 - 1j * G * f.z0)
    return A, B, g


def direct_channel(f, K, Lz):
    A, B, g = channel_matrices(f, Lz)
    return np.vdot(g, np.linalg.solve(K**2 * A + B, g)).real / Lz


def zero_channel(B, g, Lz):
    keep = np.arange(len(g)) != len(g) // 2
    V = np.linalg.solve(B[np.ix_(keep, keep)], g[keep])
    return np.vdot(g[keep], V).real / Lz


def eigen_weights(A, B, g, Lz):
    lam, U = eigh(B, A)
    return lam, np.abs(U.T @ g) ** 2 / Lz


def periodic_energy(f, L, Lz, gcut=5, kcut=4.5):
    A, B, g = channel_matrices(f, Lz, gcut)
    lam, weight = eigen_weights(A, B, g, Lz)
    total = zero_channel(B, g, Lz)
    n = int(kcut / f.sigma * L / (2 * np.pi))
    sq = np.arange(-n, n + 1) ** 2
    count = np.bincount((sq[:, None] + sq[None, :]).ravel())
    count[0] = 0
    shells = np.nonzero(count)[0]
    shells = shells[shells <= n * n]
    for i in range(0, len(shells), 4000):
        s = shells[i:i + 4000]
        K2 = (2 * np.pi / L) ** 2 * s
        P = (1 / (K2[:, None] + lam[None, :])) @ weight
        total += np.sum(count[s] * np.exp(-K2 * f.sigma**2) * P)
    return PREF * total / L**2


# ---------- real-space solver (independent road) ----------
def permittivity(value, f, z):
    box = erf((z + f.thick / 2) / f.edge) - erf((z - f.thick / 2) / f.edge)
    return 1 + (value - 1) * box / 2


def real_space_channel(f, K, left, right, wall, n):
    """Finite volumes; wall is 'open', 'metal' (at right) or 'periodic'."""
    h = (right - left) / n
    z = left + h * np.arange(n + 1)
    link = permittivity(f.perp, f, z[:-1] + h / 2) / h
    diag = K**2 * h * permittivity(f.par, f, z)
    diag[[0, -1]] /= 2
    diag[:-1] += link
    diag[1:] += link
    gauss = np.exp(-((z - f.z0) / f.sigma) ** 2 / 2)
    gauss /= f.sigma * np.sqrt(2 * np.pi)
    if wall == "periodic":
        diag[0] += diag[-1]
        M = np.diag(diag[:-1])
        i = np.arange(n)
        M[i, (i + 1) % n] -= link
        M[(i + 1) % n, i] -= link
        return h * gauss[:-1] @ np.linalg.solve(M, h * gauss[:-1])
    diag[0] += K
    if wall == "metal":
        diag, link, gauss = diag[:-1], link[:-1], gauss[:-1]
    else:
        diag[-1] += K
    band = np.zeros((2, len(diag)))
    band[0, 1:] = -link
    band[1] = diag
    return h * gauss @ solveh_banded(band, h * gauss)


def refined_channel(f, K, left, right, wall, n):
    coarse = real_space_channel(f, K, left, right, wall, n)
    fine = real_space_channel(f, K, left, right, wall, 2 * n)
    return (4 * fine - coarse) / 3


def isolated_energy(f, wall="open", right=2.5):
    total = 0.0
    for lo, hi, m in ((0, 1, 14), (1, 6, 18), (6, 4.8 / f.sigma, 26)):
        x, w = np.polynomial.legendre.leggauss(m)
        for K, wk in zip((hi + lo + (hi - lo) * x) / 2, w * (hi - lo) / 2):
            P = refined_channel(f, K, -2.5, right, wall, 2000)
            total += wk * K * np.exp(-(K * f.sigma) ** 2) * P
    return PREF * total / (2 * np.pi)


# ---------- finite-size coefficients ----------
grid = np.arange(-12, 13)
pair = np.hypot(grid[:, None], grid[None, :]).ravel()
pair = pair[pair > 0]
beta_half = (mp.zeta(0.5, 0.25) - mp.zeta(0.5, 0.75)) / 2
S = float(4 * mp.zeta(0.5) * beta_half)


def a1_formula(c):
    extra = np.sum(2 / (pair * np.expm1(2 * np.pi * c * pair)))
    return PREF * (c / 12 + (S + extra) / (4 * np.pi))


def a2_bracket(c):
    return 1 - np.sum(1 / np.sinh(np.pi * c * pair) ** 2)


def a2_formula(f, c):
    return PREF * (f.par - 1) * f.thick / 4 * a2_bracket(c)


def a1_ewald(c, eta=2.0):
    i = np.arange(-8, 9)
    X, Y, Z = np.meshgrid(i, i, i, indexing="ij")
    R = np.sqrt(X**2 + Y**2 + (c * Z) ** 2).ravel()
    G2 = 4 * np.pi**2 * (X**2 + Y**2 + (Z / c) ** 2).ravel()
    R, G2 = R[R > 0], G2[G2 > 0]
    xi = np.sum(erfc(eta * R) / R) - 2 * eta / np.sqrt(np.pi)
    xi += 4 * np.pi / c * np.sum(np.exp(-G2 / (4 * eta**2)) / G2)
    xi -= np.pi / (c * eta**2)
    return PREF * xi / (4 * np.pi)


def fit_powers(lengths, values, powers):
    """Coefficients of L^-p for p in powers, by least squares."""
    L = np.array(lengths, float)
    p = np.array(powers)
    x = L.min() / L
    coef = np.linalg.lstsq(x[:, None] ** p, np.array(values), rcond=None)[0]
    return coef * L.min() ** p


# ---------- tests of single channels ----------
Lcell, Lzcell, Ktest = 2.0, 3.0, 1.7
A, B, g = channel_matrices(film, Lzcell)
lam, weight = eigen_weights(A, B, g, Lzcell)
P_direct = direct_channel(film, Ktest, Lzcell)
P_eigen = np.sum(weight / (Ktest**2 + lam))
P_real = refined_channel(film, Ktest, -1.5, 1.5, "periodic", 700)
assert abs(P_direct - P_eigen) < 1e-9
assert abs(P_direct - P_real) < 1e-5 * P_real

z = -Lzcell / 2 + Lzcell * np.arange(6000) / 6000
C = (1 + erf((z - film.z0) / (film.sigma * np.sqrt(2)))) / 2
D = C - 0.5 - (z - film.z0) / Lzcell
inv = 1 / permittivity(film.perp, film, z)
P0_quad = Lzcell * (np.mean(D**2 * inv) - np.mean(D * inv) ** 2 / np.mean(inv))
P0 = zero_channel(B, g, Lzcell)
assert abs(P0 - P0_quad) < 1e-5

# small-K law: the remainder must shrink about as 1/L at fixed K*Lz
alpha = (film.par - 1) * film.thick
zw = np.linspace(-2.5, 2.5, 20001)
Cw = (1 + erf((zw - film.z0) / (film.sigma * np.sqrt(2)))) / 2
b0 = np.sum(0.25 - (Cw - 0.5) ** 2 / permittivity(film.perp, film, zw))
b0 *= zw[1] - zw[0]
remainder = []
for L in (80.0, 160.0):
    K, Lz = 2 * np.pi / L, L / 2
    coth = 1 / np.tanh(K * Lz / 2)
    law = coth / (2 * K) - b0 - alpha / 4 * coth**2
    remainder.append(direct_channel(film, K, Lz) - law)
ratio = remainder[1] / remainder[0]
assert 0.42 < ratio < 0.65

# ---------- isolated energy and extrapolation ----------
vacuum = film._replace(par=1.0, perp=1.0)
self_exact = PREF / (2 * np.pi) / (2 * np.sqrt(np.pi) * film.sigma)
self_open = isolated_energy(vacuum)
assert abs(self_open - self_exact) < 1e-5
E_open = isolated_energy(film)

for c in (0.5, 1.0, 1.5):
    assert abs(a1_formula(c) - a1_ewald(c)) < 1e-8

families = {1.0: (30, 36, 40, 50, 60, 80), 0.5: (80, 90, 100, 120, 140, 160)}
energies, E_fit, a2_fit = {}, {}, {}
for c, lengths in families.items():
    L = np.array(lengths, float)
    E = np.array([periodic_energy(film, x, c * x) for x in L])
    energies[c] = E
    rest = E - a1_formula(c) / L
    a2_fit[c] = fit_powers(L, rest, (0, 2, 3, 4, 5, 6))[1]
    rest = rest - a2_formula(film, c) / L**2
    E_fit[c] = fit_powers(L, rest, (0, 3, 4, 5, 6))[0]
    assert abs(a2_fit[c] - a2_formula(film, c)) < 0.02 * PREF * alpha / 4
    assert abs(E_fit[c] - E_open) < 2e-5
assert abs(E_fit[1.0] - E_fit[0.5]) < 1e-5
c_star = brentq(a2_bracket, 0.3, 1.0)

# customary fit E0 + b/L + d/L^3 on small and on large cubic cells
small = (3.0, 4.0, 5.0, 6.0)


def small_fit_error(f, reference):
    E = [periodic_energy(f, x, x) for x in small]
    return fit_powers(small, E, (0, 1, 3))[0] - reference


err_small = small_fit_error(film, E_open)
err_large = fit_powers(families[1.0], energies[1.0], (0, 1, 3))[0] - E_open
weak = film._replace(par=1.5)
err_weak = small_fit_error(weak, isolated_energy(weak))

# ---------- the supercell to be corrected ----------
E_cell = periodic_energy(film, Lcell, Lzcell)
shift_basis = periodic_energy(film, Lcell, Lzcell, 8, 5.5) - E_cell
assert abs(shift_basis) < 2e-5
correction = E_fit[1.0] - E_cell
tall = {h: periodic_energy(film, Lcell, h) for h in (6.0, 12.0, 24.0)}
slope = (tall[24.0] - tall[12.0]) / 12
slope_law = PREF / (12 * Lcell**2)
assert abs(slope / slope_law - 1) < 0.02


def cell_correction(f):
    return isolated_energy(f) - periodic_energy(f, Lcell, Lzcell)


eps_mean = (film.par**2 * film.perp) ** (1 / 3)
bulk_like = -a1_formula(Lzcell / Lcell) / (Lcell * eps_mean)
iso_film = cell_correction(film._replace(par=eps_mean, perp=eps_mean))
base = cell_correction(film)
d_shape = cell_correction(film._replace(sigma=0.20)) - base
d_thick = cell_correction(film._replace(thick=1.1)) - base
par_ion, perp_ion = 7.0, 3.5
d_ionic = cell_correction(film._replace(par=par_ion, perp=perp_ion)) - base
gate_z = 1.0
gate_shift = isolated_energy(film, "metal", gate_z) - E_open
r_field = 0.5
field = PREF / (2 * np.pi) / np.sqrt(film.par * film.perp) / r_field**2 * 10
barrier, mass = 3.0, 0.5
kappa = np.sqrt(2 * mass * m_e * barrier * e) / hbar * 1e-9
tunnel = np.exp(-2 * kappa * (gate_z - film.z0))

# ---------- output ----------
print(f"q^2/(2 eps0) = {PREF:.4f} eV nm")
print(f"film: eps_par {film.par}, eps_perp {film.perp}, thickness {film.thick} nm")
print(f"edge width {film.edge} nm, sigma {film.sigma} nm, z0 {film.z0} nm")
print(f"alpha = {alpha:.3f} nm, pi*alpha = {np.pi*alpha:.2f} nm, b0 = {b0:.4f} nm")
print(f"P(K={Ktest}/nm), Lz=3 nm: plane waves {P_direct:.7f} nm")
print(f"  same by eigenmodes {P_eigen:.7f}, real space {P_real:.7f} nm")
print(f"P(K=0), Lz=3 nm: plane waves {P0:.7f}, quadrature {P0_quad:.7f} nm")
print(f"small-K law remainder, L=80: {remainder[0]:.4f} nm")
print(f"small-K law remainder, L=160: {remainder[1]:.4f} nm, ratio {ratio:.3f}")
print(f"vacuum self-energy: open solver {self_open:.6f}, exact {self_exact:.6f} eV")
print(f"lattice constant S = {S:.6f}")
for c in families:
    print(f"c={c}: a1 = {a1_formula(c):.5f} eV nm (Ewald {a1_ewald(c):.5f})")
    print(f"c={c}: a2 = {a2_formula(film, c):.4f}, fitted {a2_fit[c]:.4f} eV nm^2")
    for L, E in zip(families[c], energies[c]):
        print(f"  c={c}, L={L} nm: E = {E:.6f} eV")
    print(f"c={c}: extrapolated E_iso = {E_fit[c]:.6f} eV")
print(f"open-boundary E_iso = {E_open:.6f} eV")
print(f"aspect ratio with a2 = 0: c = {c_star:.4f}")
print(f"3-term fit error, cubic L=3..6 nm: {1e3*err_small:.1f} meV")
print(f"3-term fit error, cubic L=30..80 nm: {1e3*err_large:.3f} meV")
print(f"3-term fit error, L=3..6 nm, eps_par={weak.par}: {1e3*err_weak:.1f} meV")
print(f"supercell 2 x 2 x 3 nm: E = {E_cell:.5f} eV")
print(f"shift with larger basis and K cutoff: {1e3*shift_basis:.5f} meV")
print(f"correction E_iso - E = {correction:.5f} eV = {1e3*correction:.1f} meV")
for h, E in tall.items():
    print(f"  L=2 nm, Lz={h:.0f} nm: E = {E:.5f} eV")
print(f"slope with Lz: {slope:.5f}, law {slope_law:.5f} eV/nm")
print(f"mean permittivity {eps_mean:.3f}; bulk-like correction {bulk_like:.4f} eV")
print(f"correction with isotropic film: {iso_film:.4f} eV")
print(f"change of correction, sigma 0.20 nm: {1e3*d_shape:.2f} meV")
print(f"change of correction, thickness 1.1 nm: {1e3*d_thick:.2f} meV")
print(f"change, ionic screening ({par_ion}, {perp_ion}): {1e3*d_ionic:.2f} meV")
print(f"E_iso shift, metal gate at z={gate_z} nm: {1e3*gate_shift:.1f} meV")
print(f"bulk-estimate field in plane at {r_field} nm: {field:.1f} MV/cm")
print(f"tunnel factor to gate ({barrier} eV, {mass} m_e): {tunnel:.2e}")
print(f"thermal energy at 300 K: {1e3*k_B*300/e:.2f} meV")
print("no test failed")
```

Output:

```
q^2/(2 eps0) = 9.0476 eV nm
film: eps_par 5.0, eps_perp 3.0, thickness 1.0 nm
edge width 0.2 nm, sigma 0.15 nm, z0 0.2 nm
alpha = 4.000 nm, pi*alpha = 12.57 nm, b0 = 0.2253 nm
P(K=1.7/nm), Lz=3 nm: plane waves 0.0717665 nm
  same by eigenmodes 0.0717665, real space 0.0717665 nm
P(K=0), Lz=3 nm: plane waves 0.0991371, quadrature 0.0991371 nm
small-K law remainder, L=80: 0.2494 nm
small-K law remainder, L=160: 0.1366 nm, ratio 0.548
vacuum self-energy: open solver 2.708043, exact 2.708043 eV
lattice constant S = -3.900265
c=1.0: a1 = -2.04280 eV nm (Ewald -2.04280)
c=1.0: a2 = 8.7554, fitted 8.7582 eV nm^2
  c=1.0, L=30 nm: E = 0.883899 eV
  c=1.0, L=36 nm: E = 0.892794 eV
  c=1.0, L=40 nm: E = 0.897378 eV
  c=1.0, L=50 nm: E = 0.905877 eV
  c=1.0, L=60 nm: E = 0.911729 eV
  c=1.0, L=80 nm: E = 0.919266 eV
c=1.0: extrapolated E_iso = 0.943497 eV
c=0.5: a1 = -2.11187 eV nm (Ewald -2.11187)
c=0.5: a2 = -0.1098, fitted -0.1022 eV nm^2
  c=0.5, L=80 nm: E = 0.917370 eV
  c=0.5, L=90 nm: E = 0.920228 eV
  c=0.5, L=100 nm: E = 0.922524 eV
  c=0.5, L=120 nm: E = 0.925985 eV
  c=0.5, L=140 nm: E = 0.928468 eV
  c=0.5, L=160 nm: E = 0.930336 eV
c=0.5: extrapolated E_iso = 0.943497 eV
open-boundary E_iso = 0.943497 eV
aspect ratio with a2 = 0: c = 0.5016
3-term fit error, cubic L=3..6 nm: -58.0 meV
3-term fit error, cubic L=30..80 nm: -1.304 meV
3-term fit error, L=3..6 nm, eps_par=1.5: -15.7 meV
supercell 2 x 2 x 3 nm: E = 0.60313 eV
shift with larger basis and K cutoff: 0.00000 meV
correction E_iso - E = 0.34037 eV = 340.4 meV
  L=2 nm, Lz=6 nm: E = 1.09131 eV
  L=2 nm, Lz=12 nm: E = 2.17841 eV
  L=2 nm, Lz=24 nm: E = 4.41710 eV
slope with Lz: 0.18656, law 0.18849 eV/nm
mean permittivity 4.217; bulk-like correction 0.1988 eV
correction with isotropic film: 0.4059 eV
change of correction, sigma 0.20 nm: 0.35 meV
change of correction, thickness 1.1 nm: -9.13 meV
change, ionic screening (7.0, 3.5): -81.86 meV
E_iso shift, metal gate at z=1.0 nm: -231.2 meV
bulk-estimate field in plane at 0.5 nm: 14.9 MV/cm
tunnel factor to gate (3.0 eV, 0.5 m_e): 4.36e-05
thermal energy at 300 K: 25.85 meV
no test failed
```
